\section*{Ionization ratio of a double acceptor and zinc in germanium}

\section{Problem}

Zinc on a germanium site has two valence electrons fewer than the atom it replaces. It can accept two electrons from the valence band, or equivalently bind two holes. When both holes have left, the centre has charge $-2$. Rough measured ionization energies are 33 meV for the first hole, which takes the centre from neutral to charge $-1$, and 86 meV for the second, which takes it from $-1$ to $-2$.

Model the centre as a fixed point charge $-Z$, with $Z=2$, in a uniform medium of relative permittivity $\varepsilon$. The holes have one isotropic effective mass $m$, in units of the free-electron mass, and their spins form a singlet. Both occupy the same normalized orbital
\begin{equation}
\phi_\zeta(r)=\sqrt{\frac{\zeta^3}{\pi}}\,e^{-\zeta r},
\label{orbital}
\end{equation}
where the screened charge $\zeta$ is to be varied.

\begin{enumerate}
\item Show that the ratio of the first to the second ionization energy does not depend on $m$ or $\varepsilon$, and estimate it by scaling.
\item Find the best $\zeta$, both ionization energies and their ratio.
\item Decide on which side of the model's true ratio the variational result lies.
\item Compare with zinc, and judge whether the agreement supports the model.
\end{enumerate}

Binding and ionization energies are counted as positive; total energies are measured from holes at rest at the valence-band edge, far from the centre.

\section{First estimate by scaling}

In ordinary atomic units the Hamiltonian of the neutral centre is
\begin{equation}
H=\sum_{i=1}^{2}\left(-\frac{\nabla_i^2}{2m}-\frac{Z}{\varepsilon r_i}\right)+\frac{1}{\varepsilon r_{12}} .
\end{equation}
A hole is positive and the core negative, so they attract; two holes repel. The signs are those of helium with all charges reversed. Write each position as $\mathbf r=(\varepsilon/m)\boldsymbol\rho$. Then $\nabla_r^2=(m/\varepsilon)^2\nabla_\rho^2$ and $1/r=(m/\varepsilon)/\rho$, so every term acquires the same factor:
\begin{equation}
H=\frac{m}{\varepsilon^2}\left[\sum_{i=1}^{2}\left(-\frac{\nabla_{\rho_i}^2}{2}-\frac{Z}{\rho_i}\right)+\frac{1}{\rho_{12}}\right].
\end{equation}
The one-hole Hamiltonian has the same prefactor. It therefore cancels in the ratio of ionization energies. From here to the comparison with zinc, energies are in units of $m/\varepsilon^2$ hartree and lengths in units of $\varepsilon/m$ bohr, again written $r$.

One hole forms a hydrogen-like state of energy $-Z^2/2$ and radius about $1/Z$. If the second hole enters the same orbital without disturbing it, it gains $Z^2/2$ and pays a repulsion $J$. For a crude value of $J$, place both holes at distance $1/Z$ from the core, in directions at right angles. Their separation is $\sqrt2/Z$ and $J\approx Z/\sqrt2$. Hence
\begin{equation}
\frac{I_1}{I_2}\approx\frac{Z^2/2-Z/\sqrt2}{Z^2/2}=1-\frac{\sqrt2}{Z}\approx0.29
\qquad(Z=2).
\label{estimate}
\end{equation}
The form $1-c/Z$ follows from scaling, since attraction energies grow as $Z^2$ and the repulsion as $Z$. The number $c=\sqrt2$ rests on the assumed geometry.

\section{Solution with the screened charge}

\subsection{The three expectation values}

Since $\nabla\phi_\zeta=-\zeta\hat{\mathbf r}\,\phi_\zeta$, the kinetic energy of one hole is
\begin{equation}
\frac12\int|\nabla\phi_\zeta|^2\,d^3r=\frac{\zeta^2}{2}\int|\phi_\zeta|^2\,d^3r=\frac{\zeta^2}{2}.
\end{equation}
The mean inverse distance from the core is
\begin{equation}
\left\langle\frac1r\right\rangle=4\zeta^3\int_0^\infty r\,e^{-2\zeta r}\,dr=\frac{4\zeta^3}{(2\zeta)^2}=\zeta .
\end{equation}
Two holes thus have kinetic energy $\zeta^2$ and core attraction $-2Z\zeta$.

For the repulsion, let $P(r)=4\zeta^3r^2e^{-2\zeta r}$ be the radial probability density of one hole. The probability of finding it inside radius $r$ is
\begin{equation}
Q(r)=\int_0^rP(s)\,ds=1-e^{-2\zeta r}\left(1+2\zeta r+2\zeta^2r^2\right).
\end{equation}
Differentiation confirms this: the bracket contributes $2\zeta(1+2\zeta r+2\zeta^2r^2)-(2\zeta+4\zeta^2r)=4\zeta^3r^2$, multiplied by $e^{-2\zeta r}$, and $Q(0)=0$.

A spherical shell acts on a charge outside it as if concentrated at the centre. The mean repulsion is therefore the average of $1/r_>$, where $r_>$ is the larger of the two radii. The cases $r_1>r_2$ and $r_2>r_1$ contribute equally, which gives the factor 2 in
\begin{equation}
J=2\int_0^\infty\frac{P(r)Q(r)}{r}\,dr .
\end{equation}
With $x=\zeta r$ and $\int_0^\infty x^ne^{-4x}dx=n!/4^{n+1}$,
\begin{align}
J&=8\zeta\int_0^\infty\left[xe^{-2x}-e^{-4x}(x+2x^2+2x^3)\right]dx\nonumber\\
&=8\zeta\left[\frac14-\frac1{16}-\frac{4}{64}-\frac{12}{256}\right]
=8\zeta\,\frac{5}{64}=\frac58\zeta .
\end{align}

\subsection{The minimum and the ionization energies}

The total energy is
\begin{equation}
E(\zeta)=\zeta^2-2Z\zeta+\frac58\zeta
=\left(\zeta-Z+\frac5{16}\right)^2-\left(Z-\frac5{16}\right)^2 .
\end{equation}
The first square vanishes at the minimum, so
\begin{equation}
\zeta=Z-\frac5{16},\qquad E_2=-\left(Z-\frac5{16}\right)^2 .
\end{equation}
The subscript on $E$ counts holes. Each hole sees the core charge reduced by $5/16$ in this model, because the other hole spends part of its time closer to the core. For $Z=2$, $\zeta=27/16=1.6875$ and $E_2=-729/256=-2.8477$.

After one hole has left, the other relaxes to the hydrogen-like state with the full charge $Z$, so $E_1=-Z^2/2$. The ionization energies are differences of total energies:
\begin{equation}
I_2=-E_1=\frac{Z^2}{2},\qquad
I_1=E_1-E_2=\left(Z-\frac5{16}\right)^2-\frac{Z^2}{2}.
\end{equation}
For $Z=2$ they are $I_2=2$ and $I_1=2.8477-2=0.8477$. It would be wrong to take $\zeta^2/2=1.42$ for $I_1$: that is half the total energy of the pair, whereas the remaining hole ends with energy $-2$, not $-1.42$.

The ratio is
\begin{equation}
\boxed{\frac{I_1}{I_2}=2\left(1-\frac{5}{16Z}\right)^2-1}
\label{ratio}
\end{equation}
and for $Z=2$ it equals $2(27/32)^2-1=217/512=0.424$.

\subsection{Which side of the true ratio?}

The variational principle makes $E_2$ an upper bound to the ground-state energy of two holes in this model. The one-hole energy $E_1$ is exact in the model. Therefore $I_1=E_1-E_2$ is a lower bound, and so is the ratio: the model's true ratio is at least 0.424.

Calculations for the free helium atom, which has the same scaled Hamiltonian, show the size of the gap. In the cc-pVQZ basis, Hartree--Fock theory gives $-2.8615$ and full configuration interaction gives $-2.9024$. The corresponding ratios are 0.431 and
\begin{equation}
\frac{2.9024-2}{2}=0.451 .
\end{equation}
The second calculation includes the correlated motion of the two particles within a finite basis, and leaves out relativity and nuclear motion. Its energy is still an upper bound for the scaled Hamiltonian, so 0.451 is still a lower bound on the ratio. The last digit is not converged: the larger cc-pV5Z basis gives $-2.9032$ and 0.452.

\section{Comparison of the estimate and the solution}

Expanding Eq.~(\ref{ratio}) separates two effects:
\begin{equation}
\frac{I_1}{I_2}=1-\frac{5}{4Z}+\frac{25}{128Z^2}.
\label{expansion}
\end{equation}
The first two terms describe holes that keep the unscreened orbital, $\zeta=Z$, with repulsion $5Z/8$. They give 0.375 at $Z=2$. The estimate in Eq.~(\ref{estimate}) has the same form, but its coefficient is $\sqrt2=1.41$ instead of $1.25$. The right-angle geometry thus overstates the repulsion by 13 percent relative to the orbital average. Because $I_1$ is a difference of comparable energies, this lowers the ratio from 0.375 to 0.29.

The last term in Eq.~(\ref{expansion}) is the gain from letting the orbital expand. Its energy is $(5/16)^2=0.098$, which adds 0.049 to the ratio and completes the value 0.424.

For large $Z$ the repulsion becomes small compared with the attraction and the ratio approaches one. At the other end, $Z=1$ describes a single acceptor that captures a second hole. Equation~(\ref{ratio}) then gives $2(11/16)^2-1=-0.055$. A negative lower bound does not prove that the second hole is unbound; it shows that this trial function cannot decide the question. The function predicts binding only if $1-5/(16Z)>1/\sqrt2$, that is, for $Z>1.07$. A double acceptor lies well above that threshold.

\section{Zinc in germanium}

\subsection{The ratio and what it proves}

The measured ratio is $33/86=0.384$, so the variational value is 10 percent too high relative to it. To express this in energy, set the unknown unit from the second level. Since $I_2=2$, the unit is $86/2=43.0$ meV, and the first level is predicted at
\begin{equation}
0.8477\times43.0\ \mathrm{meV}=36.4\ \mathrm{meV},
\end{equation}
which is 3.4 meV above the measured 33 meV.

The agreement looks good, but the sign of the difference matters. The measured ratio lies below a lower bound of the model. No improvement of the wavefunction can close the gap; the configuration-interaction ratio moves the first level to 38.8 meV, farther from zinc. If the measured levels are taken as given, some physics outside the model must lower the ratio.

The absolute energies give a second warning. Take rough values for germanium: $\varepsilon=15.4$, heavy-hole mass $m_h=0.31$ and light-hole mass $m_l=0.042$. One hartree divided by $\varepsilon^2$ is 114.7 meV. If every hole had the heavy mass, the second level would be
\begin{equation}
I_2=2\times0.31\times114.7\ \mathrm{meV}=71\ \mathrm{meV}.
\end{equation}
The light holes have more kinetic energy at the same wavevector, so including them can only reduce this binding. For isotropic bands this upper limit for a pure Coulomb core falls short of 86 meV. It is not a bound for the real bands: the heavy mass runs from about 0.20 along [100] to 0.50 along [111], and the same argument with 0.50 gives 115 meV. The shortfall is established by the band calculation below. The unit fitted above, 43.0 meV, has absorbed an attraction that the model does not contain.

\subsection{The degenerate valence band}

Heavy and light holes meet at the band edge, where the hole has an internal angular momentum $J=3/2$. Neglect the difference between crystal directions. Define the mean inverse mass and the relative splitting by
\begin{equation}
\gamma=\frac12\left(\frac1{m_h}+\frac1{m_l}\right)=13.52,
\qquad
\mu=\frac{1/m_l-1/m_h}{2\gamma}=0.761 .
\end{equation}
In units of $\gamma^{-1}\varepsilon^{-2}$ hartree, here 8.49 meV, and $\varepsilon\gamma$ bohr, here 11.0 nm, the kinetic energy is
\begin{equation}
T=\frac{k^2}{2}\left[1-\mu\Lambda(\hat{\mathbf k})\right],
\qquad
\Lambda(\hat{\mathbf n})=(\mathbf J\cdot\hat{\mathbf n})^2-\frac54 .
\end{equation}
A heavy hole has angular momentum $\pm3/2$ along $\mathbf k$, hence $\Lambda=9/4-5/4=1$. A light hole has $\pm1/2$, hence $\Lambda=-1$. The two kinetic energies are $k^2(1\mp\mu)/2$, as required, and $\Lambda^2=1$.

Let $T$ act on $f(r)\chi$, with $\chi$ a constant four-component spinor. For a spherical function,
\begin{equation}
\partial_i\partial_jf=\hat r_i\hat r_j\left(f''-\frac{f'}r\right)+\delta_{ij}\frac{f'}r .
\end{equation}
With $\mathbf J^2=15/4$ and $(\mathbf J\cdot\hat{\mathbf r})^2=\Lambda(\hat{\mathbf r})+5/4$, this gives
\begin{align}
\left[(\mathbf J\cdot\nabla)^2-\tfrac54\nabla^2\right]f
={}&\left(\Lambda+\tfrac54\right)\left(f''-\frac{f'}r\right)+\frac{15}{4}\frac{f'}r\nonumber\\
&-\frac54\left(f''+\frac{2f'}r\right)
=\Lambda(\hat{\mathbf r})\left(f''-\frac{f'}r\right).
\end{align}
Since $\mathbf k=-i\nabla$, the operator $k^2\Lambda(\hat{\mathbf k})$ is minus the left side. The band term thus generates a partner $\Lambda(\hat{\mathbf r})g(r)\chi$. The average of $\Lambda$ over directions is zero, so this partner is a pure $d$ wave with the centrifugal term $6/r^2$. A Fourier transform keeps this angular form, with $\hat{\mathbf k}$ in place of $\hat{\mathbf r}$, so acting again returns an $s$ wave because $\Lambda(\hat{\mathbf k})^2=1$. The radial operator for the return is the adjoint of the first: two integrations by parts give
\begin{equation}
\int r^2g\left(f''-\frac{f'}r\right)dr=\int r^2f\left(g''+\frac{5g'}r+\frac{3g}{r^2}\right)dr .
\end{equation}
The one-hole equations are therefore
\begin{align}
-\frac12\left(f''+\frac{2f'}r\right)-\frac Zrf+\frac\mu2\left(g''+\frac{5g'}r+\frac{3g}{r^2}\right)&=Ef,\\
-\frac12\left(g''+\frac{2g'}r-\frac{6g}{r^2}\right)-\frac Zrg+\frac\mu2\left(f''-\frac{f'}r\right)&=Eg .
\end{align}
Replacing $r$ by $r/Z$ multiplies each kinetic and Coulomb term by $Z^2$, so the energies still scale as $Z^2$. Numerical solution gives 9.45 meV for a single acceptor and $4\times9.45=37.8$ meV for the second level of the double acceptor. The measured 86 meV exceeds this by 48 meV.

For two holes, the spherical part of their mean repulsion was added self-consistently. This gives a first level of 17.3 meV and a ratio of 0.458. The same mean-field treatment with a simple band gives 0.431. Band degeneracy thus raises the ratio in this approximation and does not explain zinc.

\subsection{The central cell}

Near the impurity the potential is not that of a point charge in a uniform medium. To estimate the consequence, add $-V_0e^{-r^2/b^2}$ to the core potential in the degenerate-band calculation, choosing $V_0$ so that the second level is 86 meV. For $b=0.25$ nm this needs $V_0=6.0$ eV, and the first level becomes 41.0 meV. For $b=1.0$ nm it needs 0.43 eV and gives 46.6 meV. The ratios are 0.477 and 0.542.

Both wells supply the missing binding, yet in this spherical four-band model both move the ratio away from 0.384. The cost of the second hole, $I_2-I_1$, shows why. Without a well it is $37.8-17.3=20.5$ meV. With the narrow and wide wells it is 45.0 and 39.4 meV, larger by factors of 2.20 and 1.92. The binding $I_2$ grows by $86/37.8=2.28$, faster than the cost in both cases, so the ratio rises. The direction is not general. With the directional dependence of the masses and the split-off band included (parameters given below), the same mean-field ratio is about 0.44 without a well. The narrow well, which then needs about 3.4 eV, lowers it to about 0.43 (first level about 37 meV), and the wide well raises it to about 0.50 (about 43 meV). All of these stay well above 0.384.

The narrow well also shows where the continuum description is weakest. The mean radius of the single hole is 2.0 nm, and 2.6 percent of its charge lies within 0.25 nm. Inside that radius the well is between $V_0/e$ and $V_0$ deep, so this small fraction contributes 58 to 156 meV of attraction. That is comparable with the whole binding energy, while a depth of several electronvolts is outside the regime in which a band-edge mass can be trusted.

\subsection{What remains open}

For isotropic bands without the split-off band, the calculated effects of correlation, degeneracy and the two attractive wells all raise the ratio. The rise caused by a well shrinks as the well narrows and is gone near $b=0.1$ nm; at $b=0.05$ nm the ratio is 0.455, slightly below the value without a well but still far above 0.384. The downward shift that zinc requires has not been identified by these estimates. One candidate is the loss of dielectric screening when two holes are close together. With the one-hole problem held fixed, a stronger repulsion raises $E_2$ and lowers $I_1$, which is the required direction. Starting from the two wells above, it would have to lower the first level by 8 or 14 meV in the four-band model, and by about 4 or 10 meV with directional masses and the split-off band. For a model estimate, drop the Gaussian well and multiply a Coulomb term by $1+(\varepsilon-1)e^{-r/\lambda}$ in the four-band mean field. Applied to the core attraction, $\lambda=0.097$ nm places the second level at 86 meV and the first at 40.0 meV. Applied with the same $\lambda$ to the repulsion as well, it moves the first level to about 35.5 meV, a ratio of 0.41, which removes about two thirds of the gap. Since $\lambda$ is fitted and shorter than a bond length, this shows that the effect can be of the needed order, not that it is the cause in the real crystal. The exchange and non-spherical parts of the repulsion were omitted from the mean field. In the four-band model they split the pair into states of total angular momentum 2 and 0. To first order the state with 2 is the lower, and the first level rises by 0.4 meV without a well (ratio 0.468) and by 0.8 to 0.9 meV with the wells, so these terms do not supply the downward shift. The four-band results also omit the directional dependence of the masses and the split-off band. The latter lies roughly 290 meV from the band edge, so the second level is already 0.30 of that spacing.

For a real germanium crystal, the permittivity and masses used here are typical rough values, and the assumption that fails most clearly is the pure Coulomb core: it accounts for 37.8 of the 86 meV in the spherical four-band model, and for about 45 meV when the directional dependence of the masses (Luttinger parameters 13.38, 4.24, 5.69) and the split-off band are included in the one-hole problem. Temperature affects the occupation of the levels rather than the ratio of the ground-state energies defined here. The thermal energy is 0.36 meV at 4.2 K and 6.6 meV at 77 K, so the first level is about 90 or 5 thermal energies deep. How many holes are free at either temperature also depends on the zinc concentration and on compensating donors. Donors can supply the first electron to zinc, in which case the ionization that remains is the one at 86 meV.

Once the second level is known, the variational helium ratio places the first level of zinc within about 10 percent of the measured value. This agreement does not support the model: a pure Coulomb core with the germanium bands gives only about half of the second binding energy, and better solutions of the helium model agree less well. One example also does not show how the ratio would perform for other double acceptors. The values for the screened-charge model, the cc-pVQZ basis and the two four-band wells are collected in the numerical output.

\section*{Computed values}
\begin{verbatim}
SCREENED-CHARGE MODEL (effective hartree)
repulsion integral / zeta        0.62500
screened charge zeta             1.6875
two-hole energy                  -2.84766
first ionization energy          0.84766
second ionization energy         2.00000
ratio first/second               0.42383
FREE HELIUM, cc-pVQZ BASIS (hartree)
Hartree-Fock energy, ratio       -2.86151, 0.4308
full CI energy, ratio            -2.90241, 0.4512
ZINC IN GERMANIUM (rough measured levels)
first, second level              33, 86 meV
measured ratio                   0.3837
model ratio / measured ratio     1.105
energy unit set by second level  43.0 meV
predicted first level            36.4 meV
prediction minus measurement     3.4 meV
first level from full CI ratio   38.8 meV
DEGENERATE BAND, NO CENTRAL CELL
permittivity (rough)             15.4
heavy, light mass (rough)        0.310, 0.042 electron masses
mean inverse mass gamma, mu      13.52, 0.761
energy unit, length unit         8.49 meV, 11.02 nm
single-acceptor level            9.45 meV
double acceptor first, second    17.3, 37.8 meV
mean-field ratio, simple band    0.4308
mean-field ratio, degenerate     0.4579
second level missing from model  48.2 meV
CENTRAL-CELL WELL FITTED TO SECOND LEVEL
well range, depth                0.25 nm, 5.993 eV
  first level, ratio             41.0 meV, 0.4767
  one-hole mean radius           1.98 nm
  hole charge within 0.25 nm     2.61 percent
well range, depth                1.00 nm, 0.425 eV
  first level, ratio             46.6 meV, 0.5422
  one-hole mean radius           2.22 nm
  hole charge within 0.25 nm     0.73 percent
OTHER SCALES
thermal energy at 4.2 K, 77 K    0.36, 6.64 meV
split-off spacing (rough)        290 meV
second level / split-off spacing 0.30
\end{verbatim}
